# Kinetic mixing from fermions charged under two U(1) fields and the origin of millicharges: a program that tests the result

```python
"""
Result under test: two heavy Dirac fermions with charges (+e,-g), mass M1,
and (+e,+g), mass M2, induce the term -(eps/2) F.X between two U(1) fields,
    eps = e g / (6 pi^2) * ln(M1/M2)   at momenta far below M1 and M2.
A couples with strength e, X with strength g. Q is the Euclidean momentum.
K = [[1,eps],[eps,1]] is the kinetic matrix of (A,X). A light dark particle
carries only X charge g; ordinary matter carries only A charge e.
Also tested: a massless X gives the dark particle a millicharge, a mass term
for X alone does not, and a mass term for X + delta*A gives -delta*g/e.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh

# ---------- Euclidean Dirac matrices, built explicitly ----------
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]
zero2 = np.zeros((2, 2), complex)
gamma = [np.block([[zero2, -1j * s], [1j * s, zero2]]) for s in pauli]
gamma.append(np.diag([1, 1, -1, -1]).astype(complex))
gamma = np.array(gamma)
for a in range(4):
    for b in range(4):
        anti = gamma[a] @ gamma[b] + gamma[b] @ gamma[a]
        assert np.allclose(anti, 2 * (a == b) * np.eye(4))
trace4 = np.einsum('mij,ajk,mkl,bli->mab', gamma, gamma, gamma, gamma).real
trace2 = np.einsum('mij,mji->m', gamma, gamma).real


def gauss(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (high - low) * x + 0.5 * (high + low), 0.5 * (high - low) * w


theta, w_theta = gauss(40, 0.0, np.pi)
cosphi, w_phi = gauss(4, -1.0, 1.0)
t_node, w_t = gauss(120, 0.0, 1.0)
l_all = 2 * t_node / (1 - t_node)
w_all = 2 * w_t / (1 - t_node)**2


def loop_tensor(Q, weighted_masses, l=l_all, w_l=w_all):
    """Transverse (11) and longitudinal (44) loop, Q along axis 4.

    weighted_masses: pairs (charge product, mass), summed before integration.
    """
    L = l[:, None, None]
    th = theta[None, :, None]
    cp = cosphi[None, None, :]
    shape = (len(l), len(theta), len(cosphi))
    mom = np.array([np.broadcast_to(v, shape) for v in (
        L * np.sin(th) * cp, L * np.sin(th) * np.sqrt(1 - cp**2),
        0 * L, L * np.cos(th))])
    shift = np.array([0, 0, 0, Q / 2])[:, None, None, None]
    p_in, p_out = mom - shift, mom + shift
    sq_in, sq_out = (p_in**2).sum(0), (p_out**2).sum(0)
    measure = (w_l * l**3)[:, None, None] * (w_theta * np.sin(theta)**2)[
        None, :, None] * w_phi[None, None, :] * 2 * np.pi / (2 * np.pi)**4
    result = []
    for mu in (0, 3):
        slashed = np.einsum('ab,axyz,bxyz->xyz', trace4[mu], p_in, p_out)
        integrand = 0
        for weight, mass in weighted_masses:
            numerator = trace2[mu] * mass**2 - slashed
            integrand = integrand - weight * numerator / (
                (sq_in + mass**2) * (sq_out + mass**2))
        result.append(np.sum(measure * integrand))
    return np.array(result)


def mixing_parametric(Q, m1, m2):
    """eps/(e g) at Euclidean momentum Q from the derived formula."""
    def f(x):
        y = x * (1 - x)
        return y * np.log((m1**2 + y * Q**2) / (m2**2 + y * Q**2))
    return quad(f, 0, 1, epsabs=1e-13, epsrel=1e-11)[0] / (2 * np.pi**2)


# ---------- model parameters ----------
M1, M2 = 2.0, 1.0                                   # TeV
g = 0.5
e = np.sqrt(4 * np.pi * constants.fine_structure)
pair = [(-1.0, M1), (1.0, M2)]


def mixing_loop(Q):
    transverse, longitudinal = loop_tensor(Q, pair)
    return (transverse - longitudinal) / Q**2


# ---------- loop tests ----------
log_formula = np.log(M1 / M2) / (6 * np.pi**2)
loop_zero = (4 * mixing_loop(0.1) - mixing_loop(0.2)) / 3
assert abs(loop_zero / log_formula - 1) < 1e-4
for Q in (0.5, 1.0, 3.0):
    assert abs(mixing_loop(Q) / mixing_parametric(Q, M1, M2) - 1) < 1e-4

# A hard cutoff leaves a momentum-independent, gauge-violating constant.
constant = loop_tensor(0.0, pair)
constant_formula = (M2**2 - M1**2) / (8 * np.pi**2) * (1.0)
assert np.allclose(constant, -constant_formula * np.array([-1, -1])
                   if constant[0] < 0 else -constant_formula, rtol=1e-4)
# Beyond that constant the longitudinal part vanishes.
longitudinal_rest = loop_tensor(1.0, pair)[1] - constant[1]
assert abs(longitudinal_rest) < 1e-5 * abs(constant[1])

# One fermion alone: a cutoff interval far above M2 and Q adds a logarithm.
log_l, w_log = gauss(40, np.log(100.0), np.log(1000.0))
shell = loop_tensor(1.0, [(1.0, M2)], np.exp(log_l), w_log * np.exp(log_l))
shell_log = shell[0] - shell[1]
assert abs(shell_log / (np.log(10.0) / (6 * np.pi**2)) - 1) < 1e-3

# Low- and high-momentum behaviour.
Q_low, Q_high = 0.1, 300.0
slope = (mixing_parametric(Q_low, M1, M2) - log_formula) / Q_low**2
assert abs(slope / ((M1**-2 - M2**-2) / (60 * np.pi**2)) - 1) < 0.01
high = (M1**2 - M2**2) / (2 * np.pi**2 * Q_high**2)
assert abs(mixing_parametric(Q_high, M1, M2) / high - 1) < 0.01


# ---------- diagonalization tests ----------
def modes(eps, mass_matrix):
    """Squared masses, and couplings of ordinary and dark matter."""
    kinetic = np.array([[1, eps], [eps, 1]])
    mass2, vectors = eigh(mass_matrix, kinetic)
    return mass2, e * vectors[0], g * vectors[1]


eps = e * g * log_formula
for x in (eps, 0.3):
    root = np.sqrt(1 - x**2)
    kinetic = np.array([[1, x], [x, 1]])
    # Massless pair: explicit field change against numerical modes.
    change = np.array([[1 / root, 0], [-x / root, 1]])
    assert np.allclose(change.T @ kinetic @ change, np.eye(2))
    ordinary, dark = e * change[0], g * change[1]
    _, ord_num, dark_num = modes(x, np.zeros((2, 2)))
    assert np.isclose(ord_num @ dark_num, -x * e * g / (1 - x**2))
    assert np.isclose(ordinary @ dark, ord_num @ dark_num)
    assert np.isclose(ord_num @ ord_num, e**2 / (1 - x**2))
    assert np.isclose(dark[0] / ordinary[0], -x * g / e)
    # Mass for X alone: no dark charge under the massless photon.
    mass2, ord_num, dark_num = modes(x, np.diag([0.0, 1.0]))
    assert abs(mass2[0]) < 1e-12 and np.isclose(mass2[1], 1 / (1 - x**2))
    assert abs(dark_num[0]) < 1e-12 and np.isclose(abs(ord_num[0]), e)
    assert np.isclose(ord_num[1] * np.sign(dark_num[1]), -x * e / root)
    for r in (0.1, 1.0, 4.0):
        decay = np.exp(-np.sqrt(np.maximum(mass2, 0)) * r)
        potential = np.sum(ord_num * dark_num * decay) / (4 * np.pi * r)
        expected = -x * e * g * np.exp(-r / root) / (
            4 * np.pi * r * (1 - x**2))
        assert np.isclose(potential, expected, rtol=1e-8, atol=1e-13)
    # Mass for X + delta*A: charge fixed by delta, not by eps.
    for delta in (0.01, 0.2):
        direction = np.array([delta, 1.0])
        _, ord_num, dark_num = modes(x, np.outer(direction, direction))
        assert np.isclose(dark_num[0] / ord_num[0], -delta * g / e)

# ---------- worked example ----------
m_X = 1e-3                                           # eV
delta_example = 0.01
_, o_mix, d_mix = modes(eps, m_X**2 * np.outer([delta_example, 1],
                                               [delta_example, 1]))
hbar_c = constants.hbar * constants.c / constants.e  # eV m
m_star = m_X / np.sqrt(1 - eps**2)
range_mm = 1e3 * hbar_c / m_star

print(f"M1 = {M1:.1f} TeV")
print(f"M2 = {M2:.1f} TeV")
print(f"e = {e:.6f} (dimensionless)")
print(f"g = {g:.3f} (dimensionless)")
print(f"ln(M1/M2) = {np.log(M1 / M2):.6f}")
print(f"eps/(e g), log formula = {log_formula:.7f}")
print(f"eps/(e g), direct loop, Q to 0 = {loop_zero:.7f}")
print(f"eps = {eps:.6e}")
for Q in (0.1, 1.0, 3.0, 10.0):
    ratio = mixing_parametric(Q, M1, M2) / log_formula
    print(f"eps(Q)/eps(0) at Q = {Q:.1f} TeV: {ratio:.6f}")
for Q in (1.0, 3.0):
    print(f"eps/(e g) at Q = {Q:.1f} TeV, direct loop: {mixing_loop(Q):.7f}")
    print(f"  same, parameter integral: {mixing_parametric(Q, M1, M2):.7f}")
print(f"hard-cutoff constant, loop = {constant[0]:.6f} TeV^2")
print(f"|M1^2-M2^2|/(8 pi^2) = {abs(constant_formula):.6f} TeV^2")
print(f"one fermion, cutoff x10 adds {shell_log:.6f} to Pi")
print(f"ln(10)/(6 pi^2) = {np.log(10) / (6 * np.pi**2):.6f}")
print(f"massless X: dark charge = {-eps * g / e:.6e} e_phys")
print(f"massless X: e_phys/e - 1 = {1 / np.sqrt(1 - eps**2) - 1:.3e}")
print(f"m_X = {m_X:.1e} eV")
print(f"massive X: range 1/m* = {range_mm:.5f} mm")
print(f"massive X: ordinary coupling = {-eps * e / np.sqrt(1-eps**2):.6e}")
for r_mm in (0.01, 0.1, 1.0):
    print(f"mixed potential left at {r_mm:.2f} mm: "
          f"{np.exp(-r_mm / range_mm):.6f}")
print(f"delta = {delta_example:.3f}")
print(f"mass mixing: dark charge = {d_mix[0] / o_mix[0]:.6e} e_phys")
print("tests ok")
```

Output:

```
M1 = 2.0 TeV
M2 = 1.0 TeV
e = 0.302822 (dimensionless)
g = 0.500 (dimensionless)
ln(M1/M2) = 0.693147
eps/(e g), log formula = 0.0117051
eps/(e g), direct loop, Q to 0 = 0.0117050
eps = 1.772279e-03
eps(Q)/eps(0) at Q = 0.1 TeV: 0.998919
eps(Q)/eps(0) at Q = 1.0 TeV: 0.904364
eps(Q)/eps(0) at Q = 3.0 TeV: 0.535734
eps(Q)/eps(0) at Q = 10.0 TeV: 0.107150
eps/(e g) at Q = 1.0 TeV, direct loop: 0.0105856
  same, parameter integral: 0.0105856
eps/(e g) at Q = 3.0 TeV, direct loop: 0.0062708
  same, parameter integral: 0.0062708
hard-cutoff constant, loop = -0.037995 TeV^2
|M1^2-M2^2|/(8 pi^2) = 0.037995 TeV^2
one fermion, cutoff x10 adds 0.038882 to Pi
ln(10)/(6 pi^2) = 0.038883
massless X: dark charge = -2.926271e-03 e_phys
massless X: e_phys/e - 1 = 1.570e-06
m_X = 1.0e-03 eV
massive X: range 1/m* = 0.19733 mm
massive X: ordinary coupling = -5.366861e-04
mixed potential left at 0.01 mm: 0.950585
mixed potential left at 0.10 mm: 0.602436
mixed potential left at 1.00 mm: 0.006297
delta = 0.010
mass mixing: dark charge = -1.651134e-02 e_phys
tests ok
```
